# Why one hydrogen per dimer completes the P-rich InP(001) surface

Take the molecule diphosphane, $\mathrm{H_2P{-}PH_2}$. Its two phosphorus atoms bring five valence electrons each and its four hydrogens one each, fourteen in all. Four P–H bonds use eight, the P–P bond uses two, and a lone pair on each phosphorus uses the last four. Everything is full.

Now replace each of the four hydrogens by a bond to indium in an InP crystal. Inside the crystal an indium atom spreads three valence electrons over four bonds, so it offers $3/4$ of an electron to each, where hydrogen offered one. Four such replacements cost

$$4\left(1-\tfrac34\right)=1$$

electron. The object that results is a phosphorus dimer on the P-rich InP(001) surface, with one dimer per $(2\times1)$ cell. It has thirteen electrons where fourteen would fill its bonds and lone pairs. A hydrogen atom attached to one end restores the missing electron.

This comparison contains the central reason. It leaves open whether hydrogen binds strongly enough to stay, what a second hydrogen does, and why the cell is $(2\times2)$ when the count already closes in $(2\times1)$. Energies below are in eV and lengths in nm, and $e>0$ is the elementary charge.

## The count, with and without fractions

A phosphorus atom in the bulk spreads five electrons over four bonds, giving $5/4$ to each. With the $3/4$ from indium, each bond holds two. At the surface a dimerized phosphorus has two back bonds to indium, one bond to its partner, and one remaining orbital. That orbital holds a lone pair or forms a P–H bond, and it needs two electrons either way.

For $n$ hydrogens on an intact dimer, with $n=0,1,2$, the phosphorus and hydrogen atoms bring $10+n$ electrons. The phosphorus share of the four back bonds is $4\times5/4=5$, the dimer bond takes 2, and the two remaining orbitals take 4. The excess is therefore

$$q=(10+n)-5-2-4=n-1 .$$

The bare dimer has $q=-1$, the singly hydrogenated one $q=0$, and the doubly hydrogenated one $q=+1$.

The fractions are bookkeeping, and a slab with dimers on both faces needs none of them. Take a $(2\times2)$ cell with four In layers and five P layers, four atoms in each. The 16 indium and 20 phosphorus atoms supply

$$16\times3+20\times5=148$$

electrons. Every indium has four bonds, which makes 64. There are four dimer bonds and eight remaining phosphorus orbitals, so $64+4+8=76$ orbitals are to be filled, with room for 152 electrons. Four are missing, one for each of the four dimers.

This sum still assumes that the bonds and lone pairs lie below an energy gap and the antibonding states above it. That was tested by diagonalizing an $sp^3$ tight-binding Hamiltonian of the slab on a $4\times4$ mesh of wavevectors. At every mesh point 76 states lay below the gap, for zero, one and two hydrogens per dimer. Hydrogen leaves this number unchanged: it turns a lone-pair state into a bonding state and adds an antibonding state above the gap. What it changes is the number of electrons, from 148 to 152 to 156.

The condition $q=0$ does not single out one structure. If the dimer bond is broken, each phosphorus has two remaining orbitals. The pair then needs $5+8=13$ electrons, so $q=(10+n)-13=n-3$, and three hydrogens per broken dimer also close the shell. The slab confirmed this case too. Counting selects candidates, and energies must choose among them.

## A solvable model of the missing electron

Keep the two remaining orbitals of one dimer, both at energy $\varepsilon_L$, and let them couple with strength $t>0$. Their combinations lie at $\varepsilon_L-t$ and $\varepsilon_L+t$. Let $\varepsilon_c$ be the lowest conduction level, above both. All filled bonds are left out, since they are taken to be the same for every $n$.

The bare dimer has three electrons for these orbitals: two in the lower combination and one in the upper. Its energy is

$$E_0=2(\varepsilon_L-t)+(\varepsilon_L+t)=3\varepsilon_L-t .$$

A hydrogen orbital at $\varepsilon_H$ couples to the phosphorus orbital beneath it with matrix element $V$. The two levels $E$ obey $(\varepsilon_L-E)(\varepsilon_H-E)=V^2$, and the lower root is

$$\varepsilon_b=\frac{\varepsilon_L+\varepsilon_H}{2}-\sqrt{\left(\frac{\varepsilon_L-\varepsilon_H}{2}\right)^2+V^2}.$$

Assume that this bonding state is deep enough for its coupling to the other end of the dimer to be neglected. Let each P–H bond also carry a repulsion energy $u$. With one hydrogen there are four electrons, two in the bond and two in the remaining lone pair. With two hydrogens there are five electrons, of which four fill the bonds and the fifth must go to the conduction level:

$$E_1=2\varepsilon_b+2\varepsilon_L+u,\qquad E_2=4\varepsilon_b+\varepsilon_c+2u .$$

The energy released when a free hydrogen atom attaches is, for the first and the second atom,

$$E_0+\varepsilon_H-E_1=\varepsilon_H-2\varepsilon_b-u+(\varepsilon_L-t),$$

$$E_1+\varepsilon_H-E_2=\varepsilon_H-2\varepsilon_b-u+(2\varepsilon_L-\varepsilon_c).$$

The bond terms are identical. Subtracting the second line from the first leaves

$$W\equiv E_0+E_2-2E_1=\varepsilon_c-(\varepsilon_L+t).$$

This is the energy difference between the conduction level and the level that contained the hole. Both hydrogens make the same bond, but the electron of the first drops into a vacancy in the lone pairs, while that of the second has to be promoted across the gap.

Let $\mu$ be the energy at which the surroundings supply a hydrogen atom. The favoured $n$ minimizes $E_n-n\mu$. One hydrogen beats none if $\mu>E_1-E_0$, and beats two if $\mu<E_2-E_1$. The range between these limits has the width

$$(E_2-E_1)-(E_1-E_0)=W .$$

So in this model the closed shell does not by itself make hydrogen stick. It gives the one-hydrogen surface an interval of $\mu$ of its own. The position of the interval depends on the P–H bond strength. If the hole level rises to the conduction level, $W$ goes to zero and the interval vanishes, although the count still closes at $n=1$.

The slab has bands in place of single levels, so its $W$ involves averages over them. It gave $W=2.50$ eV per dimer. Of this, 2.42 eV came from the band filling that the formula describes, and 0.08 eV from changes in the filled states that the model leaves out. Going from four to six In layers changed $W$ by less than 0.01 eV, and a $6\times6$ mesh of wavevectors lowers it by about 0.015 eV, an $8\times8$ mesh by about 0.02 eV. The atoms shared by the compared structures were held fixed, so equal P–H repulsions cancel here as they do in the model.

The size of $W$ cannot be carried over to real InP. The tight-binding bulk gap is 4.09 eV, against a rough real value of 1.4 eV. Lowering all conduction states rigidly by the difference, 2.69 eV, would give

$$W=2.50-2.69=-0.19\ \text{eV},$$

a negative width. The correction has then left its own range of validity: the gap above the lone-pair band of the bare slab is 2.26 eV, less than the shift, so the conduction states would be pushed into that band. Nor are the lowest empty states of the slab pure bulk conduction states: with two hydrogens per dimer the lowest lies about 0.5 eV below the bulk conduction edge and has about 30% of its weight on surface phosphorus and hydrogen, so a shift taken from the bulk gap need not apply to it. The output also lists 1.13 eV for the binding of a second hydrogen, obtained by subtracting this shifted $W$ from the binding energy of the first, which is computed below. That number is unreliable for the same reason. The model shows where a penalty for the second hydrogen comes from. Whether the penalty survives in InP, and how large it is, needs a self-consistent calculation of the surface with a realistic gap.

## What the hole does on a bare surface

On a periodic surface the upper lone-pair levels form a band. For a row of dimers at spacing $S$, with amplitude $\tau$ for hopping between neighbours and $\varepsilon_+=\varepsilon_L+t$,

$$\varepsilon(k)=\varepsilon_++2\tau\cos kS .$$

The band has room for two electrons per dimer and holds one. In band theory the undistorted surface is therefore a metal. The slab agrees: at the actual filling its occupied and empty bands overlap by 0.05 eV on the mesh, and so by at least that much in all. With one hydrogen per dimer in the alternating arrangement, the gap is 3.07 eV on the scale of this model.

A distortion can change the metallic answer without supplying the electron. Let neighbouring dimers become inequivalent, with levels $\varepsilon_+\pm\Delta$. The doubled cell has the Hamiltonian

$$\begin{pmatrix}\varepsilon_++\Delta&2\tau\cos kS\\2\tau\cos kS&\varepsilon_+-\Delta\end{pmatrix},$$

whose eigenvalues are

$$\varepsilon_\pm(k)=\varepsilon_+\pm\sqrt{\Delta^2+4\tau^2\cos^2 kS}.$$

The two electrons of the doubled cell fill the lower band, and a gap of $2|\Delta|$ opens. The upper lone-pair band is now empty, and two electrons per pair of dimers are still missing from the full count. An even number of electrons in a larger cell is thus not the same as complete lone pairs. Whether such a distortion occurs depends on its elastic cost, and strong repulsion between electrons could localize the hole instead. Neither is treated here.

## Why the hydrogens alternate

Consider two dimers with two hydrogens between them. There may be one on each dimer, on the same side or on opposite sides, or both may sit on one dimer. All three patterns have $q=0$ on average.

The solvable model does not separate them. In the last pattern the fifth electron of the doubly hydrogenated dimer falls into the hole of its bare neighbour. The bare dimer then has four electrons, with energy $2(\varepsilon_L-t)+2(\varepsilon_L+t)=4\varepsilon_L$, and the other has $4\varepsilon_b+2u$. The sum is

$$4\varepsilon_L+4\varepsilon_b+2u=2E_1 .$$

The slab band energies nearly repeat this degeneracy. Relative to the alternating pattern, the same-side pattern differs by $-0.001$ eV per dimer and the mixed pattern by $+0.036$ eV. These energies leave out the relaxation of the atoms and the electrostatic interaction between the charged ends. Only the second is estimated in this section, for flat dimers.

To find the charges, assign each surface phosphorus its $5/4$ share of two back bonds and one electron from the dimer bond. A lone pair adds two electrons and a P–H bond adds one:

$$Q_{\rm lone}=5-\left(\tfrac52+1+2\right)=-\tfrac12,\qquad
Q_{\rm PH}=5-\left(\tfrac52+1+1\right)=+\tfrac12 ,$$

in units of $e$. In this assignment a singly hydrogenated dimer is a dipole of length $\ell=0.220$ nm lying in the surface. Its neighbour along the row is beside it, at $S=0.4151$ nm. If the two point the same way, like charges face each other at distance $S$ and unlike charges are at $\sqrt{S^2+\ell^2}=0.470$ nm. With $e^2/4\pi\epsilon_0=1.44$ eV nm the pair energy is

$$w=\frac{1.44}{4}\,2\left(\frac1{0.4151}-\frac1{0.470}\right)\approx0.20\ \text{eV}.$$

Turning one dipole round changes the sign of $w$. There is one such pair per dimer, so alternation gains $2w\approx0.40$ eV per dimer from side neighbours. The diagonal neighbours, displaced by $2S$ along the dimer axis and $S$ across it, work the other way. Their charges are separated by 0.928 nm for like ends and by 0.738 and 1.129 nm for unlike ends, which gives

$$w_d=\frac{1.44}{4}\left(\frac2{0.928}-\frac1{0.738}-\frac1{1.129}\right)\approx-0.03\ \text{eV}.$$

There are two diagonal pairs per dimer, and reversal changes each by $2|w_d|$, a loss of about 0.12 eV. The sum so far is 0.28 eV in favour of alternation, and the full lattice sum gives 0.24 eV.

The crystal screens this. A charge $Q$ on the surface of a medium with dielectric constant $\epsilon$ induces an image $-Q(\epsilon-1)/(\epsilon+1)$ at practically the same place. Seen from along the surface, the total is

$$Q\left(1-\frac{\epsilon-1}{\epsilon+1}\right)=\frac{2Q}{\epsilon+1}.$$

For a rough $\epsilon=12$ the interaction is multiplied by $2/13=0.154$. The alternating pattern is then favoured by about 0.04 eV per dimer over the same-side one. Over the mixed pattern, which puts two like charges on each dimer, the advantage is about 0.2 eV.

In this estimate alternation along a row is thus favoured by a small electrostatic energy, separate from the electron count. The estimate uses point charges and a macroscopic screening factor at atomic distances, so its sign is more credible than its size. The size is probably too large. For the phosphorus cluster used in the next section, the PBE electron density gives a dipole of about 0.054 $e$ nm along the P–P axis, half of the $\ell/2=0.110$ $e$ nm that the half charges imply. Dipole energies scale with the square of the dipole, which would reduce 0.04 eV to about 0.01 eV. At 900 K the thermal energy $k_BT$ is 0.078 eV, larger than the 0.04 eV preference, so the model gives no assurance of long-range order at that temperature. Nor does it settle how neighbouring rows line up. Putting alternating rows in antiphase gives a $c(4\times2)$ pattern, which in the same estimate costs only 0.004 eV per dimer more than $(2\times2)$, too little to decide between them.

## Whether hydrogen stays

The interval of $\mu$ must still be placed relative to hydrogen gas. Define the binding energy of the first hydrogen by

$$D=E(\text{bare})+\tfrac12E(\mathrm{H_2})-E(\text{one H}).$$

It was computed with the PBE functional for a cluster that carries the opening argument out literally: a phosphorus dimer whose four back bonds end in pseudo-hydrogens of nuclear charge 0.75. The neutral cluster has the thirteen valence electrons of the surface dimer. The def2-TZVP basis gives $D=0.95$ eV, which is 0.03 eV above the def2-SVP result, and a finer integration grid changes the latter by less than 0.001 eV. Lengthening the pseudo-bonds by 0.010 nm lowers $D$ by 0.03 eV.

These shifts measure sensitivity within the cluster. They do not measure the error of the functional, of replacing indium, or of confining to one dimer a hole that can spread over the surface. The geometry is not relaxed either. Shortening the P–P distance by 0.010 nm lowers the energy of the bare cluster by 0.06 eV but raises that of the hydrogenated one by 0.02 eV. If each cluster takes the better of these two distances, $D$ falls by 0.06 eV, to about 0.89 eV. Buckling acts the other way. Tilting the dimer at fixed bond lengths and indium positions, so that the P–H end lies 0.025 nm below the other, lowers the hydrogenated cluster by 0.12 eV in the def2-SVP basis and leaves the bare one almost unchanged, which raises $D$ by about 0.12 eV. The numbers below use the unrelaxed value.

In the gas, equilibrium with $\mathrm{H_2}$ requires $2\mu_H=\mu_{\mathrm{H_2}}$. For an ideal gas at pressure $p$, measured from half the electronic energy of $\mathrm{H_2}$ and without its zero-point energy,

$$\mu_H=\frac{k_BT}{2}\ln\frac{p\Lambda^3}{k_BT\,z_{\rm rot}z_{\rm vib}},\qquad
\Lambda=\frac{h}{\sqrt{2\pi m_{\mathrm{H_2}}k_BT}} .$$

Here $m_{\mathrm{H_2}}$ is the mass of the molecule, and $z_{\rm rot}$ and $z_{\rm vib}$ are its rotational and vibrational partition functions, the latter counted from the vibrational ground state. The free energy of attaching one hydrogen is

$$G=-D+F_{\rm vib}-\tfrac12E_{\rm zp}(\mathrm{H_2})-\mu_H ,$$

where $F_{\rm vib}$ is the free energy of the three vibrations of the attached atom, including their zero-point part. Negative $G$ favours hydrogen over the bare dimer.

For vapour-phase epitaxy take 900 K and 75 Torr of hydrogen, rough but typical values. Then $\mu_H=-0.71$ eV. Rough vibrational wavenumbers of 2300, 900 and 700 cm$^{-1}$ for the attached atom and 4400 cm$^{-1}$ for $\mathrm{H_2}$ give a net zero-point cost of 0.105 eV. Adding the terms,

$$-0.948+0.105+0.713=-0.130\ \text{eV},$$

and the thermal part of $F_{\rm vib}$ lowers this to $G=-0.18$ eV. With this PBE value of $D$, hydrogen is favoured, and equality is reached near 1130 K at the same pressure.

In a vacuum with $10^{-9}$ Torr of hydrogen, $\mu_H$ at 900 K is lower by

$$\frac{k_BT}{2}\ln\frac{75}{10^{-9}}=0.97\ \text{eV}.$$

Then $G=+0.79$ eV, and the balance moves down to about 480 K. The electron count is the same in both environments; what differs is the price of hydrogen. This is an equilibrium statement. A surface cooled in vacuum can keep its hydrogen above 480 K if desorption is slow.

## Beside the real surface

P-rich InP(001) prepared by vapour-phase epitaxy in hydrogen is commonly described by the structure discussed here: two dimers per $(2\times2)$ cell, each with one hydrogen, on alternating ends. In that description the dimers are also buckled, in opposite directions along a row. The elastic coupling between these tilts is absent from the point-charge estimate, which therefore cannot be taken as the whole cause of the alternation. The temperature and pressure above lie in that regime. The margin of 0.18 eV is not secure: with everything else fixed, a binding energy below about 0.77 eV would reverse the sign of $G$ at 900 K, and the two distortions considered above move $D$ by $-0.06$ eV and $+0.12$ eV, amounts comparable to the margin itself. The calculation also assumes that bare and hydrogenated dimers are the sole competitors, which growth conditions can violate. Phosphorus can leave, and In-rich reconstructions can form, when the phosphorus supply is low. The comparison then needs a phosphorus chemical potential as well, and the present numbers do not say how far the 1130 K limit would move. The gas may also be out of equilibrium with $\mathrm{H_2}$: if precursor reactions deliver atomic hydrogen, $\mu_H$ is higher than the value used.

Bulk doping does not remove the need for hydrogen. The bare surface lacks one electron per area $2S^2=0.345$ nm$^2$, or $2.9\times10^{14}$ per cm$^2$. Supplying that many from donors would leave an equal density of positive charge behind in the crystal. With $\epsilon=12$ the field just below the surface would then be about 4 V/nm, which raises the electron energy by the whole gap of 1.4 eV within about 0.3 nm. Donors lie spread over a far greater depth, so the transfer stops long before it is complete. Hydrogen brings its nucleus along with its electron, so it fills the lone-pair band while the surface as a whole stays neutral.

The numerical output follows.

## Table of computed values

```
lattice constant (rough input): 0.587 nm; surface spacing 0.4151 nm
In-P, P-P, P-H lengths: 0.2542, 0.220, 0.142 nm
sp3 levels s,p (eV): P (-19.2, -9.5) In (-10.1, -5.4) H (-13.6,)
coupling factors ss,sp,pp-sigma,pp-pi (times hbar^2/(m d^2)): (-1.4, 1.84, 3.24, -0.81)
model bulk gap: 4.09 eV; rough real gap 1.4 eV
slab: 4 In and 5 P layers, 2x2 cell, 4 dimers on two faces, 4x4 k mesh
clean: electrons 148, states below gap 76, excess/dimer -1
  empty window 2.26 eV; gap at actual filling -0.05 eV
alternating: electrons 152, states below gap 76, excess/dimer +0
  empty window 3.07 eV; gap at actual filling 3.07 eV
aligned: electrons 152, states below gap 76, excess/dimer +0
  empty window 2.92 eV; gap at actual filling 2.92 eV
mixed: electrons 152, states below gap 76, excess/dimer +0
  empty window 2.47 eV; gap at actual filling 2.47 eV
double: electrons 156, states below gap 76, excess/dimer +1
  empty window 3.90 eV; gap at actual filling -0.03 eV
broken dimer with 3 H: excess per P pair +0
W, second difference per dimer: 2.50 eV
  band-filling part 2.42 eV; bonding remainder 0.08 eV
W with 6 In layers: 2.50 eV; thickness shift -0.00 eV
W (6 In layers) after reducing gap to rough real value: -0.19 eV
band energy, aligned minus alternating: -0.001 eV/dimer
band energy, mixed minus alternating: +0.036 eV/dimer
charge of P-H end, lone-pair end: +0.5, -0.5 e
dielectric constant (rough input) 12; screening factor 0.154
electrostatic, aligned minus alternating: bare 0.24, screened 0.036 eV/dimer
electrostatic, mixed minus alternating: bare 1.27, screened 0.195 eV/dimer
PBE cluster D, def2-SVP: 0.915 eV; def2-TZVP: 0.948 eV
basis shift +0.033 eV; grid shift -0.000 eV
D shift for pseudo-bonds longer by 0.010 nm: -0.027 eV
clean-cluster energy change for P-P shorter by 0.010 nm: -0.063 eV
estimated binding of second H, D minus corrected W: 1.13 eV
H2 inputs (rough): rotation 60 cm^-1, vibration 4400 cm^-1
P-H vibrations (rough inputs, cm^-1): [2300.0, 900.0, 700.0]
zero-point correction to adsorption: +0.105 eV
H2 at 900 K, 75 Torr: mu_H -0.713 eV, G -0.183 eV
  temperature where G = 0: 1133 K
H2 at 900 K, 1e-09 Torr: mu_H -1.684 eV, G +0.788 eV
  temperature where G = 0: 479 K
```
